# Why a Tangentially Polarized Disk Needs Defects and a Ring Does Not

**Q:** I picture a ferroelectric nanodisk with its polarization in the plane. Why should the polarization follow the edge at all?

**A:** Where \(\mathbf P\) meets the edge at an angle, it leaves a bound charge \(\mathbf P\cdot\mathbf n\) per area, with \(\mathbf n\) the outward normal. In a uniformly polarized disk this charge produces a field opposing \(\mathbf P\). Take the mean-field energy density

\[
f=-\tfrac12|\alpha|P^2+\tfrac14\beta P^4+\tfrac12 g|\nabla\mathbf P|^2 .
\]

For uniform \(\mathbf P\), the opposing field is \(NP/(\varepsilon_0\varepsilon_b)\), where \(N\) is the in-plane depolarizing factor and \(\varepsilon_b\) the background permittivity, taken equal inside and outside. Its energy density is \(NP^2/(2\varepsilon_0\varepsilon_b)\), so the quadratic term becomes

\[
\tfrac12\left(-|\alpha|+\frac{N}{\varepsilon_0\varepsilon_b}\right)P^2 .
\]

If the bracket is positive, the uniform state has its minimum at \(P=0\). A tangential pattern avoids the edge charge. I shall assume tangency first, and then ask how much of it is needed.

**Q:** Given a tangential edge, must something go wrong inside?

**A:** Count how often \(\mathbf P\) turns along a closed loop. Write \(P_x=P\cos\varphi\), \(P_y=P\sin\varphi\). Differentiating, the terms in \(dP\) cancel in

\[
P_x\,dP_y-P_y\,dP_x=P^2(\cos^2\varphi+\sin^2\varphi)\,d\varphi=P^2\,d\varphi .
\]

The winding number, with the loop run anticlockwise, is therefore

\[
w=\frac1{2\pi}\oint d\varphi=\frac1{2\pi}\oint\frac{P_x\,dP_y-P_y\,dP_x}{P^2}.
\]

It is an integer, because \(\mathbf P\) returns to itself after one circuit. It requires \(\mathbf P\neq0\) on the loop.

At polar angle \(\theta\) on the edge, a tangential vector has \(\varphi=\theta+\pi/2\) or \(\varphi=\theta-\pi/2\). Continuity without a zero forbids switching between the two. In both cases \(\varphi\) grows by \(2\pi\), so \(w=+1\) for either sense of circulation.

Now suppose \(\mathbf P\) is continuous and nonzero throughout the disk. Shrink the loop towards the centre. Its winding varies continuously with radius, but an integer can vary continuously only by staying constant, so \(w=1\) on every circle. Close enough to the centre, however, continuity gives \(|\mathbf P-\mathbf P(0)|<|\mathbf P(0)|\). The direction then stays within \(90^\circ\) of \(\mathbf P(0)\) and cannot complete a turn, so \(w=0\). The contradiction shows that \(\mathbf P\) vanishes somewhere in the disk.

**Q:** Does that mean one vortex at the centre?

**A:** Neither the number nor the position is fixed. Suppose the zeros are isolated, and cut a small circle around each. In the remaining region \(\nabla\varphi\) is smooth and single-valued, although \(\varphi\) itself need not be. Its curl vanishes, so Stokes' theorem makes the circulation around the whole boundary zero. The small circles enter with the opposite orientation, hence

\[
w_{\rm edge}-\sum_i w_i=0,\qquad \sum_i w_i=+1 .
\]

Near a simple zero, \(\mathbf P\approx J\,\delta\mathbf r\), with \(J_{ij}=\partial P_i/\partial x_j\) and \(\det J\ne0\). Write \(J=OS\), with \(S\) symmetric and positive definite and \(O\) orthogonal. Deforming \(S\) continuously into the identity through \((1-t)S+t\,\mathbb 1\) creates no new zero. What remains is a rotation, with \(w=+1\), or a reflection, with \(w=-1\). Thus \(w_i=\operatorname{sign}\det J\).

With lengths in units of the radius, try

\[
\mathbf P=\bigl(-y,\;x-4x(1-r^2)\bigr).
\]

At \(r=1\) this is \((-y,x)\), which is tangential. A zero needs \(y=0\) and then \(x(4x^2-3)=0\), so \(x=0\) or \(x=\pm\sqrt3/2\). At these points \(\partial_xP_x=0\), \(\partial_yP_x=-1\) and \(\partial_xP_y=12x^2-3\), giving \(\det J=12x^2-3\). This is \(-3\) at the centre and \(+6\) at the outer zeros: an antivortex between two vortices, with sum \(1-1+1=+1\).

**Q:** What changes if I cut a hole in the middle?

**A:** The loop can no longer be shrunk to a point, so the contradiction disappears. If both edges are tangential, each has winding \(+1\), and the same accounting gives

\[
\sum_i w_i=w_{\rm outer}-w_{\rm inner}=1-1=0 .
\]

A zero sum permits a defect-free state but does not by itself prove that one exists. An explicit example does: \(\mathbf P=P_0\hat{\boldsymbol\theta}\) has constant magnitude and is smooth everywhere in the ring. Its divergence, \((1/r)\partial_\theta P_\theta\), is zero, so it carries no bound charge inside either.

The two edges may even circulate in opposite senses. Between radii \(R_1\) and \(R_2\), choose

\[
|\mathbf P|=P_0,\qquad
\varphi=\theta+\frac\pi2+\pi\,\frac{r-R_1}{R_2-R_1}.
\]

The vector turns through the radial direction and never vanishes, though it now has bound charge inside.

A ring can still contain defects, provided that they cancel. In eight random polynomial fields with equal edge senses, the number of zeros ranged from 0 to 6, and the sum was 0 each time. With \(k\) holes, all edges tangential, the sum is \(1-k\). Two holes therefore demand a total of \(-1\), so there the holes force a defect instead of removing it.

**Q:** My edges are never perfectly tangential. Does the argument survive?

**A:** Yes, if \(\mathbf P\) stays nonzero on the edge and within \(90^\circ\) of one chosen sense of the tangent. Then \(\varphi=\theta\pm\pi/2+\delta(\theta)\) with \(|\delta|<\pi/2\). Since \(\delta\) returns to its starting value, it adds nothing to \(w\). An edge field tilting by up to \(80^\circ\) indeed gave \(w=1.000\).

Four quadrant domains separated by \(90^\circ\) walls are covered too. Within each quadrant the tangent turns by \(90^\circ\), so a uniform domain aligned with its middle deviates by at most \(45^\circ\).

A uniformly polarized disk fails the condition: relative to a fixed sense of circulation, its tangential component reverses. Its edge winding is 0 and no defect is required.

**Q:** Could the polarization leave the plane instead of vanishing in the core?

**A:** It could. The theorem concerns the in-plane vector, which must still vanish, but \(P_z\) may be finite there. Let \(\mathbf m=\mathbf P/|\mathbf P|\) and take

\[
\mathbf m=(-\sin\Theta\sin\theta,\ \sin\Theta\cos\theta,\ \cos\Theta),
\]

with \(\Theta(0)=0\) and \(\Theta(R)=\pi/2\). The radial derivative has length \(\Theta'\), the azimuthal one has length \(\sin\Theta/r\), and they are perpendicular to each other and to \(\mathbf m\). At the centre their orientation is positive. The skyrmion charge is therefore

\[
Q=\frac1{4\pi}\int \mathbf m\cdot(\partial_x\mathbf m\times\partial_y\mathbf m)\,d^2r
=\frac12\int_0^R\sin\Theta\,\Theta'\,dr=\frac12 .
\]

This half-charge texture is a meron. A full skyrmion has \(\Theta(R)=\pi\), which gives \(Q=1\). Its in-plane component vanishes at the edge, so it does not satisfy our edge condition.

**Q:** What does the hole save in energy?

**A:** Measure energy from the uniform bulk state, without its depolarizing energy. Minimizing the bulk terms gives \(P_0^2=|\alpha|/\beta\). For \(\mathbf P=P_0F(r)\hat{\boldsymbol\theta}\), the bulk terms become \(|\alpha|P_0^2(1-F^2)^2/4\). Because \(\partial_\theta\hat{\boldsymbol\theta}=-\hat{\mathbf r}\), the gradient term is \(gP_0^2(F'^2+F^2/r^2)/2\). Set \(\xi^2=g/|\alpha|\) and \(\rho=r/\xi\). With thickness \(h\) and area element \(2\pi r\,dr\),

\[
E=\pi gP_0^2h\int\left[\left(\frac{dF}{d\rho}\right)^2+\frac{F^2}{\rho^2}+\frac12(1-F^2)^2\right]\rho\,d\rho .
\]

In a ring with \(R_1\gg\xi\), \(F\) varies slowly and its derivative can be neglected. Minimizing the other terms with respect to \(F^2\) gives \(1/\rho^2-(1-F^2)=0\), so \(F^2=1-1/\rho^2\). Substitution leaves \(1/\rho^2-1/(2\rho^4)\), and integration yields

\[
E_{\rm ring}\approx\pi gP_0^2h\left[\ln\frac{R_2}{R_1}-\frac{\xi^2}{4}\left(\frac1{R_1^2}-\frac1{R_2^2}\right)\right].
\]

For a narrow ring the logarithm tends to \((R_2-R_1)/R_1\), and the energy becomes small. If \(R_1\) approaches \(\xi\), the slow-variation assumption fails.

In a disk, holding \(F=1\) down to the centre would make the logarithm diverge. The polarization avoids this by vanishing in a core of size about \(\xi\). For a central vortex with \(R\gg\xi\), solving the radial equation numerically gives

\[
E_{\rm disk}\approx\pi gP_0^2h\left[\ln(R/\xi)+0.381\right].
\]

**Q:** Can you put numbers on a plausible device?

**A:** Take \(R=20\) nm, \(h=5\) nm and, for the ring, a 5 nm hole radius. Let \(P_0=10\ \mu\mathrm{C/cm^2}\), \(g=10^{-10}\ \mathrm{J\,m^3/C^2}\) and longitudinal susceptibility \(\chi=1000\). The curvature of \(f\) at \(P_0\) is \(-|\alpha|+3\beta P_0^2=2|\alpha|\), and it equals \(1/(\varepsilon_0\chi)\). Hence \(|\alpha|=5.65\times10^7\ \mathrm{J\,m/C^2}\) and \(\xi=1.33\) nm. The energy unit is

\[
\pi gP_0^2h=\pi(10^{-10})(0.10)^2(5\times10^{-9})\ \mathrm J=0.098\ \mathrm{eV}.
\]

The disk costs \(3.09\times0.098=0.30\) eV and the ring \(1.37\times0.098=0.13\) eV. In this model, at fixed outer radius, thickness and material, the hole saves 0.17 eV. In the solved radial profile, circulation within 5 nm of the centre accounts for about 0.97 of the 1.72 units saved. Nearly all the rest is the cost of weakening the polarization in the core: about 0.28 from the radial gradient and 0.48 from the bulk terms.

I also relaxed random polarization in this model, with the edges held tangential in the same sense. In the disk, an early count of 5 vortices and 4 antivortices ended as one vortex. In the ring, 5 of each ended as none.

For the uniform alternative, a spheroid of the same aspect ratio has \(N=0.085\). With \(\varepsilon_b=10\), the depolarizing stiffness \(N/(\varepsilon_0\varepsilon_b)\) is \(16.9|\alpha|\), and the field at \(P_0\) would be 0.96 MV/cm. A flat cylinder, or a lower permittivity outside the disk, makes the stiffness larger still. Without screening, the uniform state is therefore ruled out.

**Q:** How close is that to a real material?

**A:** The inputs are rough values for the regime of SrTiO\(_3\) under tensile strain, at about 200 K, where the polarization lies in the plane. The energies are order-of-magnitude estimates, because several omitted effects are comparable with them.

Crystal anisotropy is one. If its barrier is 10% of the well depth \(|\alpha|P_0^2/4\), and the circulating directions average it to half, it adds 0.28 eV in the disk.

The form of the gradient energy matters too. Even when isotropic, it may contain an extra term \(c\,g\det(\partial_iP_j)\), with \(|c|\le1\) so that the gradient energy cannot become negative. The integral of this term depends only on the edge values, so the equations inside are unchanged. Yet as \(c\) runs from \(-1\) to \(1\), the vortex energy saved by the hole runs from 0.09 to 0.28 eV.

Strain is a third omitted effect. Take a free-standing disk with isotropic electrostriction, in which the spontaneous strains along and across \(\mathbf P\) differ by \(\Delta=6\times10^{-4}\), the value for \(\mathbf P\) along a cubic axis. Circular domains then cannot fit together without stress. For isotropic plane stress with Young's modulus \(Y\), force balance gives \(\sigma_\theta=\sigma_r+r\sigma_r'\), and compatibility requires \(\varepsilon_r-\varepsilon_\theta=r\varepsilon_\theta'\). Inserting Hooke's law, Poisson's ratio \(\nu\) cancels:

\[
r^2\sigma_r''+3r\sigma_r'=-Y\Delta,\qquad
\sigma_r=-\frac{Y\Delta}{2}\ln\frac rR,\qquad
\sigma_\theta=\sigma_r-\frac{Y\Delta}{2}.
\]

The free edge fixes the constant, and finite energy excludes the \(r^{-2}\) solution. The energy density is \((\sigma_r^2+\sigma_\theta^2-2\nu\sigma_r\sigma_\theta)/(2Y)\). Over the disk, \(\ln(r/R)\) averages to \(-1/2\) and its square to \(1/2\). Both squared stresses then average to \(Y^2\Delta^2/8\) and the cross term to zero, leaving \(Y\Delta^2/8\). For \(Y=250\) GPa this amounts to 0.44 eV. It is an upper estimate, because in SrTiO\(_3\) the strain difference is much smaller when \(\mathbf P\) lies along a diagonal. For the ring, whose inner edge is also free of stress, the same equations with the \(r^{-2}\) solution kept give 0.19 eV. With these inputs the hole would then save more strain energy than vortex energy. This is the limit of no clamping, and it only sets a scale: without the tensile strain, SrTiO\(_3\) would not be polarized at 200 K. The opposite limit is a film whose in-plane strain is fixed everywhere. If \(\mathbf P\) also varies slowly over the film thickness, the elastic energy becomes a local function of \(\mathbf P\), absorbed into \(\alpha\), \(\beta\) and the anisotropy. A disk this small on a thick substrate lies between the two limits: the substrate supplies the tensile strain, but it also deforms, and the side wall of the disk is free.

Thermal energy is 0.017 eV, well below the vortex energy. The core length is only 3.4 lattice constants, so the core is where a continuum description is least secure. If the core is treated as a spheroid of radius \(2\xi\) and height \(h\), escape out of the plane meets a depolarizing stiffness of roughly \(70|\alpha|\) when the faces are unscreened, which supports the planar core here.

The argument for tangency also assumes that no screening charge collects at the edge. Suppose the screening charge adjusts in proportion to \(\mathbf P\), at an energy cost of its own, and leaves a fraction \(s\) of the bound charge uncompensated. At equilibrium the opposing field and the total electrostatic and screening energy are both \(s\) times the unscreened depolarizing values. A uniform polarization can then exist when \(16.9\,s<1\), or \(s<0.06\), but it still pays this energy. Minimizing the bulk and depolarizing terms together puts it \((|\alpha|P_0^2/4)[1-(1-16.9\,s)^2]\) per volume above the uniform bulk state. Over the disk, \(|\alpha|P_0^2/4\) amounts to 5.5 eV, so the uniform state matches the 0.30 eV vortex only near \(s=0.002\). Adding the anisotropy and free-disk strain costs, 1.0 eV in all, raises this to about 0.006. With screening of this kind, more than 99% compensation is thus needed before the uniform state, which requires no defect, is favoured. Charge trapped at the edge, which does not adjust to \(\mathbf P\), would need a separate estimate. Anisotropy and strain can shift the energies, but while the edge condition holds they cannot change the sum of the windings. The remaining values are in the numerical output below.

## Computed values

```
edge winding, anticlockwise / clockwise: 1.000 / 1.000
edge winding, tilt up to 80 deg: 1.000
edge winding, uniform P: 0.000
displaced vortex: zero at y/R = 0.6180
  winding on loop r/R=0.5: 0.000; 0.7: 1.000
three-defect disk: (x/R, winding) = (-0.866, +1), (0.000, -1), (0.866, +1)
disk: 8 random fields, zeros 1 to 1, winding sums [1]
ring, equal senses: 8 random fields, zeros 0 to 6, winding sums [0]
ring, opposite senses: 8 random fields, zeros 0 to 4, winding sums [0]
disk with two holes: 8 random fields, zeros 3 to 5, winding sums [-1]
opposite-sense ring: smallest |P| = 0.639 (model unit)
skyrmion charge with upward core: 0.5000
inputs: P0 = 10 uC/cm2, susceptibility = 1000
inputs: g = 1.0e-10 J m^3/C^2, background eps = 10
inputs: R = 20 nm, hole radius = 5 nm, h = 5 nm, T = 200 K
|alpha| = 5.647e+07 J m/C^2
core length xi = 1.331 nm
energy unit pi g P0^2 h = 0.0980 eV
core constant c = 0.381
disk vortex energy = 3.0920 units = 0.303 eV
  shift on loosening solver tolerance = 8.2e-10 units
ring energy = 1.3704 units = 0.134 eV
  ring formula: log 1.3863, corrected 1.3697
disk minus ring = 0.169 eV
relaxed disk: (+,-) defects (5, 4) -> (1, 0), min |P|/P0 on grid = 0.04
relaxed ring: (+,-) defects (5, 5) -> (0, 0), min |P|/P0 on grid = 0.98
in-plane depolarizing factor (spheroid) = 0.0846
depolarizing stiffness / |alpha| = 16.9
depolarizing field of uniform P0 = 0.96 MV/cm
well depth = 1.41e+05 J/m^3
anisotropy, taken as 10% of well: 0.28 eV in disk
strain inputs: modulus 250 GPa, electrostriction difference 0.06 m^4/C^2
strain mismatch = 6.0e-04; free-standing disk cost = 0.44 eV
  mean strain energy / (Y mismatch^2): 0.1250
thermal energy kT = 0.0172 eV
xi / lattice constant = 3.4
out-of-plane core: depolarizing factor 0.35, stiffness / |alpha| = 70
```
